Why a frozen energy denominator underestimates multiphonon capture

An electron in a GaN-like conduction band is captured by a neutral trap 0.60 eV deep, and the lattice takes up the energy. With one set of model parameters at 300 K, static coupling theory gives a capture coefficient of 1.7 × 10⁻¹⁰ cm³/s. The adiabatic route, with its electronic matrix element frozen at the initial geometry, gives 1.3 × 10⁻¹² cm³/s. The Hamiltonian, the wells and the coupling are the same, yet the results differ by a factor of 123.

Both routes claim to be first-order calculations of one process, so they should agree. A model with two electronic states and one lattice coordinate shows where the missing factor goes.

**The model**

Let Q be a mass-weighted lattice coordinate, in amu^½ Å, with kinetic energy

T = −(ħ²/2) ∂²/∂Q².

The electronic states φ_i (electron in the band, trap neutral) and φ_f (electron trapped) are eigenstates at the initial minimum Q = 0 and are then held fixed as Q changes. This is the static basis. The energies are

ε_i(Q) = W + ½ω²Q², ε_f(Q) = ½ω²(Q − d)²,

with trap depth W and displacement d. Since the states are eigenstates at Q = 0, their coupling vanishes there, and to leading order it is linear:

L(Q) = L₁Q.

The gap between the two energies controls everything that follows:

Δ(Q) = ε_i − ε_f = W − ½ω²d² + ω²d Q.

The parameters are W = 0.60 eV, ħω = 40 meV and d = 1.1 amu^½ Å. The relaxation energy is ½ω²d² = Sħω with Huang-Rhys factor S = 5.79, or 0.232 eV. Hence Δ(0) = 0.600 − 0.232 = 0.368 eV. The gap closes at Q_c = −0.875 amu^½ Å, where both energies lie 0.147 eV above the initial minimum. In terms of the crossing,

Δ(Q) = Δ(0)(1 − Q/Q_c).

The vibrational states obey (T + ε_i)χ_i = E_iχ_i and (T + ε_f)χ_f = E_fχ_f. I write ⟨X⟩ for ⟨χ_f|X|χ_i⟩. This is a transition element, not an average, and it can have either sign. Capture conserves energy, so E_i = E_f. From the lowest initial level, the final state is level 15 of the trapped well, because 0.60 eV is 15 phonons.

Static theory treats L as the perturbation. Its amplitude is ⟨L⟩ = L₁⟨Q⟩.

**What mixing the electronic states does**

The adiabatic route first mixes the electronic states so as to remove L. To first order, with a real mixing function θ(Q),

ψ_i = φ_i + θφ_f, ψ_f = φ_f − θφ_i.

Let us leave θ free for the moment. The electronic part of the Hamiltonian between the new states is, to first order,

⟨ψ_f|H_el|ψ_i⟩ = L + θε_f − θε_i = L − θΔ.

The kinetic energy also couples them, because ψ_i and ψ_f depend on Q. One contribution comes from the φ_f part of ψ_i, the other from the φ_i part of ψ_f:

N = ⟨χ_f|T θ|χ_i⟩ − ⟨χ_f|θ T|χ_i⟩ = ⟨[T, θ]⟩.

Applying the second derivative to the product θχ_i and subtracting θ times the second derivative of χ_i leaves

N = −ħ² ⟨χ_f| θ′ ∂/∂Q + ½θ″ |χ_i⟩.

This is the usual non-adiabatic matrix element, with θ′ = ⟨ψ_f|∂ψ_i/∂Q⟩ to first order.

Now evaluate the same commutator another way. The vibrational functions vanish at large |Q|, so in the first term T may act to the left, where Tχ_f = (E_f − ε_f)χ_f. In the second term it acts to the right, where Tχ_i = (E_i − ε_i)χ_i. Therefore

⟨[T, θ]⟩ = (E_f − E_i)⟨θ⟩ + ⟨θ(ε_i − ε_f)⟩.

On the energy shell the first term vanishes:

N = ⟨θΔ⟩.

Add the remaining electronic coupling:

N + ⟨L − θΔ⟩ = ⟨L⟩.

The total first-order amplitude is the static one whatever θ we choose. Mixing moves the coupling from the electronic part of the Hamiltonian into the kinetic part, and its on-shell value does not change. An error arises when the mixing is incomplete and the part left behind is then forgotten.

The adiabatic choice is θ = L/Δ(Q). It makes L − θΔ zero, so nothing is left behind, and the non-adiabatic element alone carries the full amplitude:

N = ⟨(L/Δ)Δ⟩ = ⟨L⟩.

This is why coordinate-dependent denominators restore agreement. The derivation did not use the harmonic shape of the wells, but it did use the energy shell and first order in L.

**What the Condon approximation discards**

In the Condon approximation the electronic factor θ′(Q) is replaced by its value at one geometry. Differentiating θ = L₁Q/Δ gives

θ′ = L₁/Δ − L₁QΔ′/Δ².

At Q = 0 this is L₁/Δ(0). A constant θ′ corresponds to the linear mixing function

θ_C = L₁Q/Δ(0), θ_C″ = 0.

Apply N = ⟨θΔ⟩ to this function:

N_C = (L₁/Δ(0)) ⟨QΔ(Q)⟩.

The frozen calculation has in effect replaced L(Q) by L(Q)Δ(Q)/Δ(0). The electronic coupling it leaves behind is

L − θ_CΔ = L(1 − Δ/Δ(0)) = L Q/Q_c.

This remainder is small near Q = 0 and equals the whole of L at the crossing. A linear mixing function would be harmless if this term were kept. The Condon calculation drops it, as if the frozen states were still adiabatic everywhere.

The size of the error depends on which values of Q matter. Put θ = 1 in the on-shell identity. A constant commutes with T, so

⟨Δ⟩ = 0, and hence ⟨Q⟩ = Q_c⟨χ_f|χ_i⟩.

The signed centroid of the product χ_fχ_i lies at the crossing for every on-shell pair of levels. The static amplitude is therefore the coupling at the crossing times the vibrational overlap. For the lowest level the overlap has magnitude 0.0254, and

|⟨L⟩| = 0.02 × 0.875 × 0.0254 eV = 0.444 meV.

In the Condon amplitude the same signed product is multiplied by a gap that vanishes at its centroid. What survives comes from its spread about the crossing. For the lowest level the spread can be found in closed form. There χ_i is a Gaussian, with ∂χ_i/∂Q = −(ω/ħ)Qχ_i, so

N_C = −ħ² (L₁/Δ(0)) ⟨∂/∂Q⟩ = (ħω/Δ(0)) L₁⟨Q⟩.

Thus

N_C/⟨L⟩ = ħω/Δ(0) = 40/368 = 0.109.

The Condon amplitude is 0.048 meV, and the rate is too small by (1/0.1086)² = 85. This ratio needs a harmonic initial well and the lowest level, but no particular shape of final well.

The words "centroid" and "spread" need care. Comparing N_C = (L₁/Δ(0))⟨QΔ⟩ with the last result gives ⟨Q²⟩ = Q_c²(1 − ħω/Δ(0))⟨χ_f|χ_i⟩, so that

⟨(Q − Q_c)²⟩/⟨χ_f|χ_i⟩ = −(ħω/Δ(0)) Q_c².

A negative variance is impossible for a probability density. It is possible here because χ_f oscillates and the product changes sign. So the argument does not say that the integrand is concentrated at the crossing. It says that the first signed moment about the crossing is zero, which is what fixes the static amplitude.

**Which answer is right?**

Agreement between two first-order formulas does not show that either describes the full Hamiltonian. That can be settled by diagonalizing the coupled two-state problem. Two degenerate levels joined by a weak amplitude M split by 2|M|. With the coupling reduced until L₁√(ħ/2ω) = 0.001ħω, so that higher orders are small, half the computed splitting is 1.0001 times the static amplitude. It is 9.2 times the Condon amplitude. The static result is the correct weak-coupling limit of this model.

**The pole at the crossing**

At Q_c the function L/Δ diverges, although first-order mixing requires |θ| ≪ 1. The difficulty can be controlled by using

θ_η = LΔ/(Δ² + η²).

For |Δ| ≫ η this is L/Δ, and its magnitude never exceeds |L|/(2η). The electronic coupling left behind is

L − θ_ηΔ = Lη²/(Δ² + η²).

By the identity above, the two parts sum to ⟨L⟩ for each η. As η shrinks, the remainder becomes a narrow peak at the crossing whose area is proportional to η, so its matrix element vanishes. The non-adiabatic element then approaches ⟨[T, θ]⟩ with θ = L/Δ, where T acts to the left in the first term and to the right in the second, so that θ itself is never differentiated. Each of the two terms has a pole at the crossing, but on the energy shell the poles cancel, and the difference of the integrands is simply Lχ_fχ_i.

For the lowest level, the non-adiabatic part carries 0.38 of the static amplitude at η = 100 meV, 0.92 at 20 meV and 0.99 at 4 meV. With this form of θ_η, a width of 100 meV thus removes more than half the amplitude. The share depends on the form chosen. At the same width, L/(Δ + iη) keeps 0.66 in magnitude, and setting θ to zero where |Δ| < η keeps 0.61, so these still remove a third or more. The limit with θ = L/Δ reproduces the static amplitude to the eight decimals printed. That agreement restates the on-shell identity, while the sequence in η shows that the pole does no harm.

The mixing must also be small at the chosen η. The coupling of 17.5 meV at the crossing refers to an electron normalized in a cell of 1100 ų. Coupling to a more extended band state falls as the inverse square root of its volume. For a cube with the thermal wavelength of 9.6 nm as its side, it is

17.5 × √(1100/96.2³) = 0.6 meV.

At η = 4 meV the mixing near the crossing is then at most about 0.6/8 = 0.08, while the remainder is about 1 percent of the lowest-level amplitude. It is a larger share for the next few excited levels, and dropping it lowers the 300 K rate by about 5 percent. There is a usable window.

This also fixes what "adiabatic" means here. The states are mixed perturbatively and keep their labels, band or trap, through the crossing. The upper and lower surfaces of an avoided crossing exchange these characters. For weak coupling they do so over a narrow interval, where the derivative coupling is large, and first-order transitions between those surfaces are a different calculation.

**Half-measures with the denominator**

One might keep Δ(Q) in the leading term L₁/Δ(Q) but drop the terms containing its derivative. With the principal value taken at the crossing, this gives 0.52 of the static amplitude for the lowest level, or about 0.27 of the rate. The lowest-level rate is then too small by a factor of 3.7 instead of 85. Agreement needs the slope of the denominator as well.

Another possibility is to correct the frozen denominator by a power series:

1/Δ = (1/Δ(0)) [1 + Q/Q_c + (Q/Q_c)² + …].

Stopping at order k multiplies L by 1 − (Q/Q_c)^(k+1). For the lowest level, orders 0, 1, 2, 4 and 8 give 0.11, 0.29, 0.475, 0.72 and 0.88 of the static amplitude. The best of the first sixteen orders for that level, order 13, gives 0.92, yet at 300 K the same order overestimates the rate, because excited levels reach further outside the range where the series converges. Later the series fails badly: among orders 35 to 45 the largest error is 7 × 10⁷ times the static amplitude. The geometric series converges for |Q| < |Q_c| = 0.875, but even the centre of the final well, at 1.1, lies outside that range. A few correction terms help, but the series does not converge to the answer.

**When the underestimate is severe**

The factor ħω/Δ(0) is small when the vertical gap is many phonons wide. Here it is 9.2 phonons. As stronger relaxation brings the crossing towards the initial minimum, Δ(0) falls and the suppression weakens. When Δ(0) is positive but below ħω, the frozen formula overestimates the lowest-level rate. The ratio N_C/⟨L⟩ grows without limit as Δ(0) → 0, because ⟨L⟩ vanishes with Q_c while N_C stays finite. The underestimate is a property of a regime.

The frozen point matters too. For the linear gap, Δ − QΔ′ = Δ(0), so

θ′(Q) = L₁(Δ − QΔ′)/Δ² = L₁Δ(0)/Δ(Q)².

Freezing at the final minimum, where the gap is 0.832 eV, multiplies the amplitude by a further (0.368/0.832)² = 0.196. The lowest-level rate is then too small by a factor of about 2200. Freezing at a point with gap Δ* gives

N_C/⟨L⟩ = ħωΔ(0)/Δ*²,

which equals one at Δ* = √(0.040 × 0.368) = 0.121 eV. A frozen calculation there would be right by accident for the lowest level, but at 300 K its rate would still be too small by a factor of 1.45. Since the answer can be moved from far too small to far too large by choosing the geometry, agreement at one geometry does not validate the approximation.

**Warm lattices and a separate coupling mode**

For a thermal population P_n of initial levels, the rate is

R = (2π/ħ)(1/ħω) Σ P_n|M_n|².

The factor 1/ħω is the density of final levels. It smooths the discrete lines of a single mode over one phonon spacing, standing in for the broadening by other modes. The capture coefficient is C = VR, since one electron in volume V is a density 1/V. Because L₁² varies as 1/V, the product does not depend on V. At 0 K,

R = 9.55 × 10¹⁵ × (4.44 × 10⁻⁴)²/0.040 = 4.7 × 10¹⁰ s⁻¹,

where 2π/ħ is in eV⁻¹ s⁻¹ and the energies are in eV. Multiplication by 1.1 × 10⁻²¹ cm³ gives C = 5.2 × 10⁻¹¹ cm³/s.

With the parameters held fixed, the static coefficient rises to 1.7 × 10⁻¹⁰ cm³/s at 300 K and 3.5 × 10⁻¹⁰ cm³/s at 450 K. The ratio of static to Condon rates also grows, from 85 to 123 and 167. Ladder operators show why. With σ = √(ħ/2ω),

Q = σ(a† + a), −ħ²∂/∂Q = ħωσ(a† − a).

Let A_n and B_n be the contributions of a† and a to the static amplitude from level n. The static amplitude is A_n + B_n, and the Condon amplitude is (ħω/Δ(0))(A_n − B_n). The ratio of static to Condon rates is therefore

(Δ(0)/ħω)² Σ P_n(A_n + B_n)² / Σ P_n(A_n − B_n)².

The two sums differ only in the sign of the cross term 2ΣP_nA_nB_n. At 0 K there is no lowering path, and the ratio is (Δ(0)/ħω)² = 85. A larger ratio means that the thermal average of A_nB_n is positive: on average the two paths reinforce each other in the static amplitude and oppose each other in the Condon amplitude. The ratio grows as this cross term becomes a larger share of ΣP_n(A_n² + B_n²).

In a second case there is no interference. Suppose the electronic coupling is L₁q, where q is a different mode whose angular frequency ν and equilibrium position are unchanged by capture, while Q takes up the rest of the energy. The commutator argument holds with the kinetic energies of both modes, so the full denominator again gives ⟨L⟩. Freezing at q = Q = 0 leaves

N_C = −ħ²(L₁/Δ(0)) ⟨∂/∂q⟩.

An undisplaced mode must gain or lose one quantum, so just one ladder operator contributes. The amplitude ratio is +ħν/Δ(0) for emission and −ħν/Δ(0) for absorption. Its square is the same for every initial level, and the rate is suppressed by (ħν/Δ(0))² at every temperature. Without interference, the temperature dependence of the ratio disappears.

**What the numbers mean for a real trap**

The depth, the phonon energy and the electron mass of 0.2 free-electron masses are rough values for a deep electron trap in GaN. The displacement and coupling are round choices, not calculated for any defect, so the capture coefficients do not predict the behaviour of a real one. The absolute rate is sensitive to the assumption of equal phonon energies. With a Gaussian line broadening of 20 meV standard deviation, lowering the final phonon to 36 meV at fixed depth and displacement multiplies the 300 K static rate by 0.07. Standard deviations from 12 to 40 meV give factors from 0.05 to 0.10. The relaxation energy then falls to 0.188 eV and the vertical gap rises to 0.412 eV. The static-to-Condon ratio barely moves, from 124 to 132 with the same line broadening. Adding the mean thermal electron energy of 39 meV to the energy released multiplies the static rate by 0.56, and averaging over the thermal distribution of electron energies gives about 0.60.

Some other neglected effects are small here. With the coupling of 0.6 meV found above for the thermal-wavelength cube, the classical weak-coupling estimate of the transition probability in one thermal passage of the crossing is below 10⁻³ for that one band state. Summed over the band states reached, it remains of order 10⁻³. Repeated transitions then matter little, provided the mode loses its energy to the rest of the lattice within some tens of periods. The estimate is rough, because most of the 300 K rate comes from levels below the crossing. At 10¹⁶ electrons per cm³ the band filling is about 0.004. Re-emission relative to capture is of order 8 × 10⁻¹¹/0.0045 = 2 × 10⁻⁸, apart from degeneracy factors. Strong electric fields, anharmonic wells and the full phonon spectrum are outside the model, and their effect on the rate has not been estimated.

For a first-principles calculation in this weak-coupling regime, two routes are consistent. One keeps the electronic states fixed at a reference geometry well away from the crossing, such as the initial minimum, and uses their static coupling L(Q). The other uses mixed states and keeps θ(Q), with its derivatives, through the crossing. A derivative coupling computed at one geometry belongs to the second route, but using it as a constant discards the electronic coupling that the mixing has failed to remove. The numerical output below gives the lowest-level amplitudes for the static, full-denominator and frozen choices, and the thermal capture coefficients for the static and frozen ones.

Computed values

```
phonon energy: 40 meV
trap depth: 0.6 eV
phonons emitted from lowest level: 15
displacement: 1.1 amu^1/2 A
coupling slope L1: 0.02 eV/(amu^1/2 A)
cell volume: 1100 A^3
electron mass: 0.2 m_e
Huang-Rhys factor: 5.789
gap at initial minimum: 0.3684 eV
gap at final minimum: 0.8316 eV
crossing coordinate: -0.8751 amu^1/2 A
crossing height above initial minimum: 0.1465 eV
coupling at crossing, in the cell: 17.5 meV
lowest-level overlap, magnitude: 0.02537
static amplitude, magnitude: 0.444 meV
full-denominator amplitude / static: 1.00000000
Condon amplitude, magnitude: 0.0482 meV
Condon / static amplitude: 0.1086
denominator kept, its slope dropped / static: 0.5185
regularized / static, eta = 100 meV: 0.38103
regularized / static, eta = 20 meV: 0.92398
regularized / static, eta = 4 meV: 0.99125
unequal frequencies, eta = 4 meV / static: 0.9987
diagonalization / static amplitude: 1.000070
diagonalization / Condon amplitude: 9.211
series of 1/gap to order 0 / static: 0.1086
series of 1/gap to order 1 / static: 0.2873
series of 1/gap to order 2 / static: 0.475
series of 1/gap to order 4 / static: 0.7224
series of 1/gap to order 8 / static: 0.883
best order among 0 to 15: 13
its amplitude / static: 0.9188
largest relative error, orders 35 to 45: 6.563e+07
static capture coefficient, 0 K: 5.175e-11 cm^3/s
Condon capture coefficient, 0 K: 6.099e-13 cm^3/s
static / Condon rate, 0 K: 84.84
static capture coefficient, 300 K: 1.658e-10 cm^3/s
Condon capture coefficient, 300 K: 1.344e-12 cm^3/s
static / Condon rate, 300 K: 123.3
static capture coefficient, 450 K: 3.517e-10 cm^3/s
Condon capture coefficient, 450 K: 2.103e-12 cm^3/s
static / Condon rate, 450 K: 167.3
static / Condon rate, 0 K, frozen at final minimum: 2202
frozen gap that would match by accident: 0.1214 eV
final phonon 36 meV: static rate changes by factor: 0.06743
final phonon 36 meV: static / Condon rate: 131.9
same broadening, equal phonons: static / Condon: 123.6
mean carrier energy at 300 K: 38.78 meV
carrier energy: static rate changes by factor: 0.5581
thermal wavelength at 300 K: 9.623 nm
transition probability per crossing passage: 5.43e-04
band filling at 1e16 cm^-3: 4.46e-03
re-emission Boltzmann factor, 300 K: 8.33e-11
```
